**Coulomb waves: closed form against partial waves**

The program tests the expansion $\psi^\pm=\sum_l(2l+1)i^le^{\pm i\sigma_l}F_l(\eta,\rho)P_l(\cos\theta)/\rho$. Here $\rho=kr$, $\eta$ is the Coulomb parameter, $\sigma_l=\arg\Gamma(l+1+i\eta)$ and $F_l$ is the regular radial function; the upper sign belongs to outgoing and the lower to ingoing scattered waves. It asserts that the parabolic closed forms satisfy the wave equation by finite differences, and that their quadrature projections agree with the formula for attraction and repulsion. Symbolic algebra tests the small-distance coefficients for $l\le4$, and outward integration of the radial equation tests the normalization and phase of $F_l$ for $l=0$ and $2$. Further assertions cover the integral representations, the large-distance forms and the resummed series, including both ends of the axis. The largest projection error in the output is $9.0\times10^{-14}$. For a 10 eV electron at 2 Å from a unit charge, the partial sum up to $l=12$ reproduces the closed form with an absolute error of $3.5\times10^{-7}$. The phases read near $\rho=600$ show an almost unshifted ingoing part for the plus wave and an almost unshifted outgoing part for the minus wave.

## Numerical verification

```python
"""
Result under test: partial-wave expansion of the Coulomb scattering waves,
  psi(+/-) = sum_l (2l+1) i^l exp(+/- i sigma_l) F_l(eta,rho)/rho P_l(x).
Symbols: rho = k r, x = cos(theta), eta = Coulomb parameter (negative for
attraction), sigma_l = arg Gamma(l+1+i eta), F_l = regular radial function.
sign = +1: outgoing scattered wave; sign = -1: ingoing scattered wave.
The closed parabolic form is projected by quadrature and compared with F_l.
"""
import math
import numpy as np
import mpmath as mp
import sympy as sp
from scipy.constants import physical_constants
from scipy.integrate import solve_ivp

mp.mp.dps = 25
I = mp.mpc(0, 1)


def psi(sign, eta, rho, x):
    """Parabolic closed form with incident part of unit modulus."""
    norm = mp.exp(-mp.pi * eta / 2) * mp.gamma(1 + sign * I * eta)
    return norm * mp.exp(I * rho * x) * mp.hyp1f1(
        -sign * I * eta, 1, sign * I * rho * (1 - sign * x))


def sigma(l, eta):
    return float(mp.im(mp.loggamma(l + 1 + I * eta)))


def c_factor(l, eta):
    return float(2**l * mp.exp(-mp.pi * eta / 2)
                 * abs(mp.gamma(l + 1 + I * eta)) / mp.factorial(2 * l + 1))


def f_regular(l, eta, rho):
    value = mp.exp(-I * rho) * mp.hyp1f1(l + 1 - I * eta, 2 * l + 2, 2 * I * rho)
    assert abs(mp.im(value)) < 1e-12 * (1 + abs(value))
    return c_factor(l, eta) * float(rho)**(l + 1) * float(mp.re(value))


def project(sign, eta, rho, lmax, nodes):
    """(2l+1)/2 times the integral of P_l psi over x, by Gauss quadrature."""
    x, w = np.polynomial.legendre.leggauss(nodes)
    values = np.array([complex(psi(sign, eta, rho, float(t))) for t in x])
    legendre = np.polynomial.legendre.legvander(x, lmax)
    return (2 * np.arange(lmax + 1) + 1) / 2 * (legendre.T @ (w * values))


def wave_coefficient(sign, l, eta, rho):
    return ((2 * l + 1) * 1j**l * np.exp(1j * sign * sigma(l, eta))
            * f_regular(l, eta, rho) / rho)


# Input of the worked example
hartree_ev = physical_constants["Hartree energy in eV"][0]
bohr_angstrom = physical_constants["Bohr radius"][0] * 1e10
energy_ev, charge, r_angstrom, theta_deg = 10.0, 1.0, 2.0, 60.0
k_au = math.sqrt(2 * energy_ev / hartree_ev)
eta_ex = -charge / k_au
rho_ex = k_au * r_angstrom / bohr_angstrom
x_ex = math.cos(math.radians(theta_deg))
eta_rep = 0.8
etas = (eta_ex, eta_rep)

# The closed forms solve the wave equation (Cartesian finite differences)
h = mp.mpf("1e-5")
point = [mp.mpf("0.7"), mp.mpf("-1.1"), mp.mpf("0.9")]


def psi_cartesian(sign, eta, p):
    rho = mp.sqrt(sum(c * c for c in p))
    return psi(sign, eta, rho, p[2] / rho)


for eta in etas:
    for sign in (1, -1):
        centre = psi_cartesian(sign, eta, point)
        laplacian = -6 * centre
        for axis in range(3):
            for step in (h, -h):
                moved = list(point)
                moved[axis] += step
                laplacian += psi_cartesian(sign, eta, moved)
        laplacian /= h**2
        radius = mp.sqrt(sum(c * c for c in point))
        assert abs(laplacian + (1 - 2 * eta / radius) * centre) < 1e-8

# Exact small-rho algebra with symbolic eta
e, y = sp.symbols("eta x", real=True)


def rising(b, n):
    return sp.prod([b + j for j in range(n)])


def power_coefficient(m):
    """Coefficient of rho^m in exp(i rho x) 1F1(-i eta; 1; i rho (1-x))."""
    return sp.expand(sum(
        (sp.I * y)**(m - n) / sp.factorial(m - n) * rising(-sp.I * e, n)
        / sp.factorial(n)**2 * (sp.I * (1 - y))**n for n in range(m + 1)))


powers = [power_coefficient(m) for m in range(5)]
for l in range(5):
    p_l = sp.legendre(l, y)
    for m in range(l + 1):
        overlap = sp.integrate(sp.expand(p_l * powers[m]), (y, -1, 1))
        expected = 0 if m < l else (2 * (2 * sp.I)**l * rising(1 + sp.I * e, l)
                                    / sp.factorial(2 * l + 1))
        assert sp.expand(overlap - expected) == 0
    vandermonde = sum((-1)**n * sp.binomial(l, n) * rising(-sp.I * e, n)
                      / sp.factorial(n) for n in range(l + 1))
    assert sp.expand(vandermonde - rising(1 + sp.I * e, l) / sp.factorial(l)) == 0
    assert sp.expand(powers[l].coeff(y, l) - sp.I**l * rising(1 + sp.I * e, l)
                     / sp.factorial(l)**2) == 0
    moment = sp.integrate(sp.expand(p_l * y**l), (y, -1, 1))
    assert moment == sp.Integer(2)**(l + 1) * sp.factorial(l)**2 / sp.factorial(2 * l + 1)

# Integral representations used for the large-distance forms
angle = 2 * np.pi * np.arange(256) / 256
t_circle = 2 * np.exp(1j * angle)
t_log = np.arange(-40, 40, 0.05)
t_unit = 1 / (1 + np.exp(-t_log))
for eta in etas:
    loop = np.mean(np.exp(3j * t_circle) * (1 - 1 / t_circle)**(1j * eta))
    assert abs(loop - complex(mp.hyp1f1(-I * eta, 1, 3 * I))) < 1e-10
    for l in (0, 1):
        euler = 0.05 * np.sum(np.exp(6j * t_unit - 1j * eta * t_log)
                              * (t_unit / (1 + np.exp(t_log)))**(l + 1))
        euler *= math.factorial(2 * l + 1) / float(abs(mp.gamma(l + 1 + I * eta)))**2
        assert abs(euler - complex(mp.hyp1f1(l + 1 - I * eta, 2 * l + 2, 6 * I))) < 1e-9

# Normalization and phase of F_l from outward integration of the radial equation
start, far = 1e-3, 2000.0
for eta in etas:
    for l in (0, 2):
        initial = [1 + eta * start / (l + 1),
                   (l + 1) / start + eta * (l + 2) / (l + 1)]
        run = solve_ivp(
            lambda s, u: [u[1], (l * (l + 1) / s**2 + 2 * eta / s - 1) * u[0]],
            (start, far), initial, method="DOP853", rtol=1e-10, atol=1e-10,
            t_eval=[5.0, far])
        assert run.success
        u, du = run.y * start**(l + 1)
        # corrections to the asymptotic form are of first order in 1/far
        bound = (l * (l + 1) + eta**2 + 2 * abs(eta)) / far
        assert abs(c_factor(l, eta) * math.hypot(u[1], du[1]) - 1) < bound
        phase = far - eta * math.log(2 * far) - l * math.pi / 2 + sigma(l, eta)
        assert abs(np.angle(np.exp(1j * (math.atan2(u[1], du[1]) - phase)))) < bound
        assert abs(c_factor(l, eta) * u[0] - f_regular(l, eta, 5.0)) < 1e-5

# Incident and scattered parts of the closed forms far from the axis
for eta in etas:
    for sign in (1, -1):
        rho, x = 400.0, 0.3
        s, half = rho * (1 - sign * x), (1 - sign * x) / 2
        incident = (np.exp(1j * (rho * x + sign * eta * math.log(s)))
                    * (1 - sign * 1j * eta**2 / s))
        scattered = (-eta / (2 * half * rho) * np.exp(sign * 1j * (
            2 * sigma(0, eta) - eta * math.log(half)
            + rho - eta * math.log(2 * rho))))
        # the neglected terms are of second order in 1/s
        assert abs(complex(psi(sign, eta, rho, x)) - incident - scattered) < 10 / s**2
        assert abs(scattered) > 10 * (10 / s**2)

# Main test: quadrature projection against the derived coefficient
worst_projection = 0.0
for eta in etas:
    for l in range(1, 7):
        recursion = sigma(0, eta) + sum(math.atan(eta / n) for n in range(1, l + 1))
        assert abs(recursion - sigma(l, eta)) < 1e-12
    for sign in (1, -1):
        for rho in (0.5, rho_ex, 12.0):
            numeric = project(sign, eta, rho, 8, 40)
            formula = np.array([wave_coefficient(sign, l, eta, rho) for l in range(9)])
            worst_projection = max(worst_projection, np.max(abs(numeric - formula)))
assert worst_projection < 1e-10

# Resummation, including both ends of the axis
for eta in etas:
    for sign in (1, -1):
        coefficients = [wave_coefficient(sign, l, eta, rho_ex) for l in range(31)]
        for x in (-1.0, x_ex, 1.0):
            total = np.polynomial.legendre.legval(x, coefficients)
            assert abs(total - complex(psi(sign, eta, rho_ex, x))) < 1e-10
    sommerfeld = 2 * math.pi * eta / math.expm1(2 * math.pi * eta)
    assert abs(abs(complex(psi(1, eta, rho_ex, 1.0)))**2 - sommerfeld) < 1e-10

# Outgoing and ingoing parts read from projections at large distance
rho_far = 600.0
radii = (rho_far, rho_far + math.pi / 2)
log_phase = np.array([q - eta_ex * math.log(2 * q) for q in radii])
matrix = np.column_stack([np.exp(1j * log_phase), np.exp(-1j * log_phase)])
parts = {}
for sign in (1, -1):
    data = np.array([q * project(sign, eta_ex, q, 1, 400) for q in radii])
    for l in (0, 1):
        out, ingoing = np.linalg.solve(matrix, data[:, l]) * 2j / (2 * l + 1)
        ingoing *= -(-1)**l
        shift = np.exp(2j * sigma(l, eta_ex))
        target = (shift, 1.0) if sign == 1 else (1.0, np.conj(shift))
        # first-order corrections in 1/rho_far remain
        assert abs(out - target[0]) < 0.01 and abs(ingoing - target[1]) < 0.01
        parts[sign, l] = (out, ingoing)

# Printed numbers
print(f"energy = {energy_ev:.1f} eV, centre charge Z = {charge:.0f}")
print(f"k = {k_au / bohr_angstrom:.5f} 1/angstrom = {k_au:.5f} a.u.")
print(f"eta = {eta_ex:.5f} (dimensionless)")
print(f"r = {r_angstrom:.1f} angstrom, theta = {theta_deg:.0f} degrees")
print(f"rho = k r = {rho_ex:.5f} (dimensionless)")
print(f"repulsive test case: eta = {eta_rep:.1f} (dimensionless)")
print("l, sigma_l (rad), C_l, F_l (dimensionless):")
for l in range(6):
    print(f"  {l} {sigma(l, eta_ex):9.5f} {c_factor(l, eta_ex):.5e}"
          f" {f_regular(l, eta_ex, rho_ex):9.6f}")
print("plus wave: l, projection by quadrature, formula (dimensionless):")
quadrature = project(1, eta_ex, rho_ex, 5, 40)
for l in range(6):
    print(f"  {l} {quadrature[l]:.6f} {wave_coefficient(1, l, eta_ex, rho_ex):.6f}")
print(f"largest projection error, all cases = {worst_projection:.1e}")
for sign, name in ((1, "plus"), (-1, "minus")):
    direct = complex(psi(sign, eta_ex, rho_ex, x_ex))
    print(f"psi {name}, closed form = {direct:.6f} (dimensionless)")
    print(f"|psi {name}|^2 = {abs(direct)**2:.6f} (dimensionless)")
print("plus wave: highest l kept, partial sum, absolute error:")
direct = complex(psi(1, eta_ex, rho_ex, x_ex))
for top in (0, 2, 4, 6, 8, 12):
    total = np.polynomial.legendre.legval(
        x_ex, [wave_coefficient(1, l, eta_ex, rho_ex) for l in range(top + 1)])
    print(f"  {top:2d} {total:.6f} {abs(total - direct):.1e}")
print(f"|psi plus|^2 on forward axis = {abs(complex(psi(1, eta_ex, rho_ex, 1.0)))**2:.5f}")
print(f"parts read at rho = {rho_far:.0f} and a quarter wave beyond")
print("wave, l, phase of outgoing part, phase of ingoing part (rad):")
for (sign, l), (out, ingoing) in parts.items():
    name = "plus" if sign == 1 else "minus"
    print(f"  {name} {l} {np.angle(out):8.4f} {np.angle(ingoing):8.4f}")
for l in (0, 1):
    wrapped = np.angle(np.exp(2j * sigma(l, eta_ex)))
    print(f"2 sigma_{l}, reduced to (-pi, pi] = {wrapped:.4f} rad")
print("done: every assertion held")
```

Printed output:

```
energy = 10.0 eV, centre charge Z = 1
k = 1.62009 1/angstrom = 0.85731 a.u.
eta = -1.16643 (dimensionless)
r = 2.0 angstrom, theta = 60 degrees
rho = k r = 3.24018 (dimensionless)
repulsive test case: eta = 0.8 (dimensionless)
l, sigma_l (rad), C_l, F_l (dimensionless):
  0   0.27518 2.70809e+00 -0.336769
  1  -0.58689 1.38691e+00 -0.491718
  2  -1.11488 3.21111e-01  0.796861
  3  -1.48571 4.92184e-02  0.954697
  4  -1.76945 5.69649e-03  0.535626
  5  -1.99863 5.31768e-04  0.206614
plus wave: l, projection by quadrature, formula (dimensionless):
  0 -0.100025-0.028241j -0.100025-0.028241j
  1 -0.252118-0.379087j -0.252118-0.379087j
  2 -0.541398+1.104059j -0.541398+1.104059j
  3 -2.055043-0.175287j -2.055043-0.175287j
  4 -0.293606-1.458511j -0.293606-1.458511j
  5 0.638206-0.291027j 0.638206-0.291027j
largest projection error, all cases = 9.0e-14
psi plus, closed form = 0.918761+0.194376j (dimensionless)
|psi plus|^2 = 0.881904 (dimensionless)
psi minus, closed form = -0.718688-0.448403j (dimensionless)
|psi minus|^2 = 0.717578 (dimensionless)
plus wave: highest l kept, partial sum, absolute error:
   0 -0.100025-0.028241j 1.0e+00
   2 -0.158410-0.355792j 1.2e+00
   4 0.825542+0.142497j 1.1e-01
   6 0.929512+0.181688j 1.7e-02
   8 0.919337+0.193599j 9.7e-04
  12 0.918761+0.194376j 3.5e-07
|psi plus|^2 on forward axis = 7.33374
parts read at rho = 600 and a quarter wave beyond
wave, l, phase of outgoing part, phase of ingoing part (rad):
  plus 0   0.5515  -0.0011
  plus 1  -1.1710  -0.0028
  minus 0   0.0011  -0.5515
  minus 1   0.0028   1.1710
2 sigma_0, reduced to (-pi, pi] = 0.5504 rad
2 sigma_1, reduced to (-pi, pi] = -1.1738 rad
done: every assertion held
```
